# Displacement of an exponential dopant tail by Gaussian depth broadening: test program

```python
"""
Result under test: a zero-mean Gaussian depth response of standard deviation
SIGMA moves an exponential tail exp(-z/L) deeper by SIGMA^2/(2 L) and leaves
its logarithmic slope unchanged, sufficiently far below the start of the tail.

Symbols (lengths in nm, concentrations in cm^-3):
  L          e-fold decay length of the true tail
  SIGMA      standard deviation of the Gaussian response
  Z_T, C_T   depth and concentration at which the tail starts
  MARKER     concentration that defines the reported dopant depth
  response   probability density of (apparent depth - true depth)
The true profile is a plateau C_T from the surface to Z_T, then the tail.
Measured profiles are computed by direct quadrature of the convolution.
"""
import numpy as np
from scipy.optimize import brentq
from scipy.stats import norm, exponnorm

L, SIGMA = 3.0, 2.0
Z_T, C_T, MARKER = 5.0, 5.0e20, 5.0e18
NODES, WEIGHTS = np.polynomial.legendre.leggauss(20)


def integrate(f, a, b, panels=120):
    """Composite Gauss-Legendre quadrature of a vectorized function."""
    edges = np.linspace(a, b, panels + 1)
    half = 0.5 * (b - a) / panels
    points = 0.5 * (edges[1:] + edges[:-1])[:, None] + half * NODES
    return half * np.sum(WEIGHTS * f(points))


def gauss(u, s=SIGMA):
    return np.exp(-0.5 * (u / s) ** 2) / (s * np.sqrt(2 * np.pi))


def measured(z, response=gauss, decay=L, plateau=True):
    """Convolution of the true profile with the response at apparent depth z."""
    tail = integrate(
        lambda t: np.exp(-(t - Z_T) / decay) * response(z - t),
        Z_T, max(z, Z_T) + 40.0)
    top = integrate(lambda t: response(z - t), 0.0, Z_T, 20) if plateau else 0.0
    return C_T * (tail + top)


def displacement(z, m, decay=L):
    """Apparent depth minus the depth where the true tail has the value m."""
    return z - (Z_T - decay * np.log(m / C_T))


def local_decay(profile, z, h=0.1):
    return -2 * h / np.log(profile(z + h) / profile(z - h))


# Unlimited exponential: gain, displacement and origin of the signal
shift = SIGMA**2 / (2 * L)
gain = integrate(lambda u: gauss(u) * np.exp(u / L), -40, 40)
origin = integrate(lambda u: u * gauss(u) * np.exp(u / L), -40, 40) / gain
spread = np.sqrt(integrate(
    lambda u: (u - origin)**2 * gauss(u) * np.exp(u / L), -40, 40) / gain)
assert abs(L * np.log(gain) - shift) < 1e-10
assert abs(origin - SIGMA**2 / L) < 1e-10
assert abs(spread - SIGMA) < 1e-10

# Reported depth before and after broadening, and the measured slope
true_depth = brentq(
    lambda z: np.log(C_T / MARKER) - (z - Z_T) / L, Z_T, 40)
meas_depth = brentq(lambda z: np.log(measured(z) / MARKER), 10, 30, xtol=1e-11)
meas_decay = local_decay(measured, meas_depth)
assert abs(meas_depth - true_depth - shift) < 1e-7
assert abs(meas_decay - L) < 1e-7


# Finite tail: closed form, and the bound on the error of the simple law
def shifted_tail(z):
    return C_T * np.exp(-(z - shift - Z_T) / L)


for z in (1.0, 4.0, 6.0, 9.0, 13.0, 20.0):
    x = z - Z_T
    tail_part = shifted_tail(z) * norm.cdf((x - SIGMA**2 / L) / SIGMA)
    top_part = C_T * (norm.cdf(z / SIGMA) - norm.cdf(x / SIGMA))
    assert abs(measured(z) / (tail_part + top_part) - 1) < 1e-10
    error = measured(z) / shifted_tail(z) - 1
    bound = norm.cdf(-(x - SIGMA**2 / L) / SIGMA)
    assert -bound - 1e-11 <= error <= 1e-11
onset_plateau = brentq(
    lambda x: measured(Z_T + x) / shifted_tail(Z_T + x) - 0.99, 0, 12)
onset_empty = brentq(
    lambda x: measured(Z_T + x, plateau=False) / shifted_tail(Z_T + x) - 0.99,
    0, 12)
assert abs(onset_empty - (SIGMA**2 / L + SIGMA * norm.ppf(0.99))) < 1e-8
assert onset_plateau < onset_empty

# Dose conservation on the full axis, and the part placed above the surface
many = np.vectorize(measured)
above = integrate(many, -20, 0, 10)
below = integrate(many, 0, 110, 40)
dose = C_T * (Z_T + L)
assert abs((above + below) / dose - 1) < 1e-9

# The same number read as nm per decade gives another displacement
decade_L = 3.0 / np.log(10)
decade_shift = displacement(30.0, measured(30.0, decay=decade_L), decade_L)
assert abs(decade_shift - SIGMA**2 / (2 * decade_L)) < 1e-7


# Centred response with an exponential trailing edge of length lam
def trailing(lam):
    return lambda u: exponnorm.pdf(u, lam / SIGMA, loc=-lam, scale=SIGMA)


LAM_SHORT, LAM_LONG = 1.0, 4.0
assert abs(integrate(lambda u: u * trailing(LAM_SHORT)(u), -30, 60)) < 1e-9
z_far = Z_T + 30
trail_total = displacement(z_far, measured(z_far, trailing(LAM_SHORT)))
trail_extra = -L * np.log(1 - LAM_SHORT / L) - LAM_SHORT
trail_decay = local_decay(lambda z: measured(z, trailing(LAM_SHORT)), z_far)
assert abs(trail_total - shift - trail_extra) < 1e-5
assert abs(trail_decay - L) < 1e-5
long_near = local_decay(lambda z: measured(z, trailing(LAM_LONG)), 20.0)
long_deep = local_decay(lambda z: measured(z, trailing(LAM_LONG)), Z_T + 150)
assert abs(long_deep - LAM_LONG) < 2e-3

# Gaussian broadening that grows with apparent depth
GROWTH = 0.01


def measured_growing(z):
    width = SIGMA + GROWTH * (z - meas_depth)
    return measured(z, lambda u: gauss(u, width))


growth_decay = local_decay(measured_growing, meas_depth)
assert abs(growth_decay - L / (1 - SIGMA * GROWTH / L)) < 1e-6

# Depth-scale error: apparent depths stretched by a common factor
SCALE_ERROR = 0.02
scale_shift = SCALE_ERROR * meas_depth
scale_decay = local_decay(
    lambda z: measured(z / (1 + SCALE_ERROR)), meas_depth * (1 + SCALE_ERROR))
assert abs(scale_decay - L * (1 + SCALE_ERROR)) < 1e-6

# Surface transient: rate / steady rate = 1 + EXCESS exp(-z / W_TRANS),
# while the depth scale is assigned with the steady rate
EXCESS, W_TRANS = 0.5, 1.0
transient_shift = integrate(
    lambda z: 1 / (1 + EXCESS * np.exp(-z / W_TRANS)) - 1, 0, true_depth)
assert abs(transient_shift + W_TRANS * np.log(1 + EXCESS)) < 1e-6

# Constant background added to the measured profile
BACKGROUND = 1.0e16
background_shift = brentq(
    lambda z: np.log((measured(z) + BACKGROUND) / MARKER), 10, 30,
    xtol=1e-11) - meas_depth
assert abs(background_shift + L * np.log(1 - BACKGROUND / MARKER)) < 1e-7

# Counting noise of one data point, expressed as a depth uncertainty
COUNTS = 1000
sample = np.random.default_rng(1).poisson(COUNTS, 200000)
noise_depth = np.std(L * np.log(sample / COUNTS))
assert abs(noise_depth / (L / np.sqrt(COUNTS)) - 1) < 0.01

print("INPUTS (round, roughly typical values)")
print(f"true decay length L                     {L:.2f} nm")
print(f"same tail per decade                    {L*np.log(10):.3f} nm/decade")
print(f"Gaussian standard deviation             {SIGMA:.2f} nm")
print(f"start of tail                           {Z_T:.2f} nm")
print(f"plateau concentration                   {C_T:.2e} cm^-3")
print(f"marker concentration                    {MARKER:.2e} cm^-3")
print(f"dose                                    {dose*1e-7:.3e} cm^-2")
print("MAIN RESULT")
print(f"displacement sigma^2/(2L)               {shift:.4f} nm")
print(f"gain at fixed depth, by quadrature      {gain:.4f}")
print(f"mean upward distance to signal origin   {origin:.4f} nm")
print(f"spread of signal origin                 {spread:.4f} nm")
print(f"true depth at marker                    {true_depth:.4f} nm")
print(f"measured depth at marker                {meas_depth:.4f} nm")
print(f"difference of the two depths            {meas_depth-true_depth:.4f} nm")
print(f"measured decay length at marker         {meas_decay:.5f} nm")
print(f"displacement if 3 nm were per decade    {decade_shift:.4f} nm")
print("FINITE TAIL: apparent depth, measured conc., displacement")
for z in (5.0, 7.0, 9.0, 11.0, 15.0, 20.0):
    m = measured(z)
    print(f"  {z:5.1f} nm  {m:.4e} cm^-3  {displacement(z, m):+.4f} nm")
print(f"1% onset below tail start, plateau      {onset_plateau:.3f} nm")
print(f"1% onset below tail start, empty top    {onset_empty:.3f} nm")
print(f"dose placed above surface               {100*above/dose:.2f} %")
print("NEGLECTED EFFECTS (assumed sizes, then results)")
print(f"short trailing edge                     {LAM_SHORT:.2f} nm")
print(f"  extra displacement                    {trail_extra:+.4f} nm")
print(f"  total displacement                    {trail_total:+.4f} nm")
print(f"long trailing edge                      {LAM_LONG:.2f} nm")
print(f"  decay length at 20 nm depth           {long_near:.3f} nm")
print(f"  decay length at {Z_T+150:.0f} nm depth          {long_deep:.3f} nm")
print(f"growth of sigma with depth              {GROWTH:.3f} nm/nm")
print(f"  measured decay length                 {growth_decay:.4f} nm")
print(f"depth-scale error                       {100*SCALE_ERROR:.1f} %")
print(f"  displacement at marker                {scale_shift:+.4f} nm")
print(f"  measured decay length                 {scale_decay:.4f} nm")
print(f"transient excess rate at surface        {100*EXCESS:.0f} %")
print(f"transient decay depth                   {W_TRANS:.2f} nm")
print(f"  displacement                          {transient_shift:+.4f} nm")
print(f"background                              {BACKGROUND:.1e} cm^-3")
print(f"  displacement at marker                {background_shift:+.4f} nm")
print(f"counts in one data point                {COUNTS:d}")
print(f"  depth uncertainty (std. dev.)         {noise_depth:.3f} nm")
print("ALL CHECKS PASSED")
```

Output:

```
INPUTS (round, roughly typical values)
true decay length L                     3.00 nm
same tail per decade                    6.908 nm/decade
Gaussian standard deviation             2.00 nm
start of tail                           5.00 nm
plateau concentration                   5.00e+20 cm^-3
marker concentration                    5.00e+18 cm^-3
dose                                    4.000e+14 cm^-2
MAIN RESULT
displacement sigma^2/(2L)               0.6667 nm
gain at fixed depth, by quadrature      1.2488
mean upward distance to signal origin   1.3333 nm
spread of signal origin                 2.0000 nm
true depth at marker                    18.8155 nm
measured depth at marker                19.4822 nm
difference of the two depths            0.6667 nm
measured decay length at marker         3.00000 nm
displacement if 3 nm were per decade    1.5351 nm
FINITE TAIL: apparent depth, measured conc., displacement
    5.0 nm  4.0456e+20 cm^-3  -0.6354 nm
    7.0 nm  2.8136e+20 cm^-3  +0.2751 nm
    9.0 nm  1.6096e+20 cm^-3  +0.5996 nm
   11.0 nm  8.4352e+19 cm^-3  +0.6612 nm
   15.0 nm  2.2276e+19 cm^-3  +0.6667 nm
   20.0 nm  4.2073e+18 cm^-3  +0.6667 nm
1% onset below tail start, plateau      4.713 nm
1% onset below tail start, empty top    5.986 nm
dose placed above surface               9.97 %
NEGLECTED EFFECTS (assumed sizes, then results)
short trailing edge                     1.00 nm
  extra displacement                    +0.2164 nm
  total displacement                    +0.8831 nm
long trailing edge                      4.00 nm
  decay length at 20 nm depth           4.322 nm
  decay length at 155 nm depth          4.000 nm
growth of sigma with depth              0.010 nm/nm
  measured decay length                 3.0201 nm
depth-scale error                       2.0 %
  displacement at marker                +0.3896 nm
  measured decay length                 3.0600 nm
transient excess rate at surface        50 %
transient decay depth                   1.00 nm
  displacement                          -0.4055 nm
background                              1.0e+16 cm^-3
  displacement at marker                +0.0060 nm
counts in one data point                1000
  depth uncertainty (std. dev.)         0.095 nm
ALL CHECKS PASSED
```
